# Building Block-Diagonal Metallocene Hückel Matrices by Projection and Rank Reduction: test program

```python
"""Symmetry-adapted pi orbitals of a staggered metallocene (D5d).

Result under test: if a Hueckel matrix H commutes with the group matrices D(g),
the projectors P_ij = (d/|G|) sum_g Gamma_ij(g) D(g), reduced by their singular
values, give an orthogonal U for which U^T H U has one block per irrep partner,
with equal blocks for the two partners of an E irrep.
Basis: 10 carbon pi orbitals (positive lobe toward the metal plane), then metal
s; px, py, pz; dz2, dxz, dyz, dx2-y2, dxy. Energies in eV, lengths in angstrom.
Gamma: real irrep matrices, d: irrep dimension, |G| = 20.
"""
import numpy as np

# ---------------- model parameters ----------------
radius, height = 1.2, 1.7
beta, gamma = -2.5, -0.2                  # within a ring, between rings
level_s, level_p, level_d = 4.0, 6.0, -0.5
V_s = 1.0                                 # metal s - carbon p, sigma
V_p = (1.0, -0.5)                         # metal p - carbon p, sigma and pi
V_d = (1.5, -1.0)                         # metal d - carbon p, sigma and pi
electrons = 18

# ---------------- geometry and d-orbital quadratic forms ----------------
theta = 2 * np.pi * np.arange(5) / 5
top = np.column_stack([radius * np.cos(theta), radius * np.sin(theta),
                       np.full(5, height)])
pos = np.vstack([top, -top])
axis = np.array([[0, 0, -1.0]] * 5 + [[0, 0, 1.0]] * 5)
r3 = np.sqrt(3) / 2
Q = np.array([np.diag([-0.5, -0.5, 1.0]),
              [[0, 0, r3], [0, 0, 0], [r3, 0, 0]],
              [[0, 0, 0], [0, 0, r3], [0, r3, 0]],
              np.diag([r3, -r3, 0]),
              [[0, r3, 0], [r3, 0, 0], [0, 0, 0]]])
shells = [slice(0, 10), slice(10, 11), slice(11, 14), slice(14, 19)]
N = 19


def d_matrix(R):
    """Matrix of the d shell under the orthogonal map R."""
    return np.array([[np.trace(Q[j] @ R @ Q[i] @ R.T) / 1.5
                      for i in range(5)] for j in range(5)])


def representation(R):
    D = np.zeros((N, N))
    for k in range(10):
        dist = np.linalg.norm(pos - R @ pos[k], axis=1)
        j = int(np.argmin(dist))
        assert dist[j] < 1e-9
        D[j, k] = axis[j] @ R @ axis[k]
    D[10, 10] = 1.0
    D[11:14, 11:14] = R
    D[14:, 14:] = d_matrix(R)
    return D


# ---------------- Hamiltonian from geometry ----------------
H = np.diag([0.0] * 10 + [level_s] + [level_p] * 3 + [level_d] * 5)
for a in range(10):
    for b in range(10):
        distance = np.linalg.norm(pos[a] - pos[b])
        same_ring = pos[a, 2] * pos[b, 2] > 0
        if a != b and same_ring and distance < 1.5:
            H[a, b] = beta
        if not same_ring and distance < 3.6:
            H[a, b] = gamma
for k in range(10):
    u = pos[k] / np.linalg.norm(pos[k])
    n = axis[k]
    tangential = n - (n @ u) * u
    column = [V_s * (n @ u)]
    column += list(V_p[0] * u * (n @ u) + V_p[1] * tangential)
    column += [V_d[0] * (u @ q @ u) * (n @ u)
               + V_d[1] * (2 * q @ u) @ tangential / np.sqrt(3) for q in Q]
    H[10:, k] = column
    H[k, 10:] = column

# metal-carbon elements again, by rotating a bond-frame table
for k in (1, 7):
    u = pos[k] / np.linalg.norm(pos[k])
    e1 = np.cross([0, 0, 1.0], u)
    e1 /= np.linalg.norm(e1)
    B = np.column_stack([e1, np.cross(u, e1), u])
    table = np.zeros((5, 3))
    table[0, 2], table[1, 0], table[2, 1] = V_d[0], V_d[1], V_d[1]
    assert np.allclose(d_matrix(B) @ table @ B.T @ axis[k], H[14:, k], atol=1e-12)
    p_table = np.diag([V_p[1], V_p[1], V_p[0]])
    assert np.allclose(B @ p_table @ B.T @ axis[k], H[11:14, k], atol=1e-12)

# ---------------- group D5d ----------------
group = []
for inversion in (1, -1):
    for mirror in (1, -1):
        for t in theta:
            c, s = np.cos(t), np.sin(t)
            rotation = np.array([[c, -s, 0], [s, c, 0], [0, 0, 1.0]])
            group.append(inversion * rotation @ np.diag([1.0, mirror, 1.0]))
D = [representation(R) for R in group]
order = len(group)
for R1, D1 in zip(group, D):
    for R2, D2 in zip(group, D):
        assert np.allclose(D1 @ D2, representation(R1 @ R2), atol=1e-12)
commutator = max(np.abs(Dg @ H - H @ Dg).max() for Dg in D)
assert commutator < 1e-12

# name: (angular number m, sign under vertical mirrors if m = 0, parity)
irreps = {"A1g": (0, 1, 1), "A2g": (0, -1, 1), "E1g": (1, 0, 1), "E2g": (2, 0, 1),
          "A1u": (0, -1, -1), "A2u": (0, 1, -1), "E1u": (1, 0, -1), "E2u": (2, 0, -1)}


def irrep_matrix(R, name):
    m, mirror_sign, parity = irreps[name]
    inverted = R[2, 2] < 0
    w = -R if inverted else R
    eps = round(np.linalg.det(w))
    factor = parity if inverted else 1
    if m == 0:
        return factor * np.array([[mirror_sign if eps < 0 else 1.0]])
    phi = m * np.arctan2(w[1, 0], w[0, 0])
    c, s = np.cos(phi), np.sin(phi)
    return factor * np.array([[c, -s], [s, c]]) @ np.diag([1.0, eps])


def projector(name, i, j):
    dim = 1 if irreps[name][0] == 0 else 2
    return dim / order * sum(irrep_matrix(R, name)[i, j] * Dg
                             for R, Dg in zip(group, D))


# ---------------- projection and rank reduction ----------------
columns, block_of, blocks, ligand_rank = [], [], {}, {}
kept, dropped = [], []
for name, (m, _, _) in irreps.items():
    dim = 1 if m == 0 else 2
    P11 = projector(name, 0, 0)
    first = []
    for shell in shells:
        left, sing, _ = np.linalg.svd(P11[shell, shell])
        rank = int(np.sum(sing > 0.5))
        kept += list(sing[:rank])
        dropped += list(sing[rank:])
        if shell.start == 0:
            ligand_rank[name] = rank * dim
            count = sum(np.trace(irrep_matrix(R, name)) * np.trace(Dg[:10, :10])
                        for R, Dg in zip(group, D)) / order
            assert abs(count - rank) < 1e-10
        for col in range(rank):
            v = np.zeros(N)
            v[shell] = left[:, col]
            lead = np.flatnonzero(np.abs(v) > 1e-8)[0]
            first.append(v * np.sign(v[lead]))
    for partner in range(dim):
        if not first:
            continue
        transfer = projector(name, partner, 0)
        start = len(columns)
        columns += [transfer @ v for v in first]
        blocks[name, partner] = slice(start, len(columns))
        block_of += [len(blocks)] * len(first)
U = np.array(columns).T
assert U.shape == (N, N) and np.allclose(U.T @ U, np.eye(N), atol=1e-12)
different = np.not_equal.outer(block_of, block_of)


def leakage(matrix):
    """Largest element between different symmetry blocks."""
    return np.abs((U.T @ matrix @ U)[different]).max()


HU = U.T @ H @ U
assert leakage(H) < 1e-12
rng = np.random.default_rng(5)
K = rng.normal(size=(N, N))
K = K + K.T
K_average = sum(Dg @ K @ Dg.T for Dg in D) / order
assert leakage(K) > 0.1 and leakage(K_average) < 1e-12
for name in ("E1g", "E1u", "E2g", "E2u"):
    b1, b2 = blocks[name, 0], blocks[name, 1]
    for M in (H, K_average):
        MU = U.T @ M @ U
        assert np.allclose(MU[b1, b1], MU[b2, b2], atol=1e-12)

# ---------------- closed forms for ligand energies and couplings ----------------
for (name, partner), b in blocks.items():
    m, _, parity = irreps[name]
    energy = (2 * beta * np.cos(2 * np.pi * m / 5)
              + parity * (-1) ** m * 2 * gamma * np.cos(np.pi * m / 5))
    assert abs(HU[b.start, b.start] - energy) < 1e-12
    if partner == 0:
        for col in range(b.start + 1, b.stop):
            metal = int(np.argmax(np.abs(U[:, col])))
            scale = np.sqrt(10 if m == 0 else 5)
            assert abs(HU[b.start, col] - scale * H[0, metal]) < 1e-12

# ---------------- redundancy, threshold, and broken symmetry ----------------
P_E1g = (projector("E1g", 0, 0) + projector("E1g", 1, 1))[:10, :10]
a0, a1 = P_E1g[:, 0], P_E1g[:, 1]
overlap = a0 @ a1 / (np.linalg.norm(a0) * np.linalg.norm(a1))
assert abs(overlap - np.cos(2 * np.pi / 5)) < 1e-12
P_round = 2 / order * sum(np.round(np.trace(irrep_matrix(R, "E1g")), 2) * Dg[:10, :10]
                          for R, Dg in zip(group, D))
s_round = np.linalg.svd(P_round, compute_uv=False)
rank_tiny, rank_half = int(np.sum(s_round > 1e-10)), int(np.sum(s_round > 0.5))
assert rank_half == ligand_rank["E1g"] and rank_tiny > rank_half

delta = 0.3
H_broken = H.copy()
H_broken[0, 0] += delta
assert abs(leakage(H_broken) - delta / 5) < 1e-12

b1, b2 = blocks["E1g", 0], blocks["E1g", 1]
angle = np.pi / 6
U_mixed = U.copy()
U_mixed[:, b1.start] = np.cos(angle) * U[:, b1.start] + np.sin(angle) * U[:, b2.start]
U_mixed[:, b2.start] = -np.sin(angle) * U[:, b1.start] + np.cos(angle) * U[:, b2.start]
H_mixed = U_mixed.T @ H @ U_mixed
partner_mixing = np.abs(H_mixed[b1, b2]).max()
assert abs(partner_mixing - abs(HU[b1.start, b1.start + 1]) * np.sin(angle)) < 1e-12
irrep_of = np.array([name for (name, _), b in blocks.items()
                     for _ in range(b.stop - b.start)])
assert np.abs(H_mixed[irrep_of[:, None] != irrep_of[None, :]]).max() < 1e-12

# ---------------- spectrum ----------------
levels, table = [], {}
for (name, partner), b in blocks.items():
    e, vec = np.linalg.eigh(HU[b, b])
    table[name] = e
    levels += [(e[i], name, np.sum(vec[1:, i] ** 2)) for i in range(len(e))]
levels.sort(key=lambda item: item[0])
assert np.allclose([x[0] for x in levels], np.linalg.eigvalsh(H), atol=1e-11)
ring = np.linalg.eigvalsh(H[:5, :5])
assert np.allclose(ring, np.sort(2 * beta * np.cos(theta)), atol=1e-12)
homo, lumo = levels[electrons // 2 - 1], levels[electrons // 2]


def row(values, digits=4):
    return " ".join(f"{x + 0.0:.{digits}f}" for x in values)


print(f"ring radius, height (angstrom): {radius} {height}")
print(f"beta, gamma (eV): {beta} {gamma}")
print(f"metal s, p, d levels (eV): {level_s} {level_p} {level_d}")
print(f"V_s sigma (eV): {V_s}")
print(f"V_p sigma, pi (eV): {V_p[0]} {V_p[1]}")
print(f"V_d sigma, pi (eV): {V_d[0]} {V_d[1]}")
print(f"group order, basis size: {order} {N}")
print("free ring levels (eV):", row(ring))
mirror_index = 5
print("ligand characters E, C5, mirror, i:",
      *[round(np.trace(D[g][:10, :10])) for g in (0, 1, mirror_index, 10)])
print("ligand ranks:", *[f"{k}:{v}" for k, v in ligand_rank.items()])
print(f"smallest kept singular value: {min(kept):.6f}")
print(f"largest dropped singular value: {max(dropped):.1e}")
print(f"overlap of neighbouring projected AOs, E1g: {overlap:.4f}")
print(f"rounded characters, largest false singular value: {s_round[2]:.2e}")
print(f"rounded characters, rank at 1e-10 and 0.5: {rank_tiny} {rank_half}")
for name in ("A1g", "E1g", "E2g"):
    for partner in range(1 if name == "A1g" else 2):
        v = U[:5, blocks[name, partner].start]
        print(f"{name} partner {partner + 1}, top ring:", row(np.round(v, 10)))
print(f"largest commutator element (eV): {commutator:.1e}")
print(f"largest element between blocks (eV): {leakage(H):.1e}")
print("block sizes:", *[f"{k[0]}/{k[1] + 1}:{b.stop - b.start}"
                        for k, b in blocks.items()])
for name in table:
    b = blocks[name, 0]
    print(f"{name} ligand energy (eV): {HU[b.start, b.start]:.4f}")
    for col in range(b.start + 1, b.stop):
        metal = int(np.argmax(np.abs(U[:, col])))
        orbital = "s px py pz dz2 dxz dyz dx2-y2 dxy".split()[metal - 10]
        print(f"  {orbital}: h0, coupling (eV): {H[0, metal]:.4f} {HU[b.start, col]:.4f}")
    print(f"  {name} levels (eV): {row(table[name])}")
print(f"HOMO, {electrons} electrons: {homo[1]} {homo[0]:.4f} eV, metal {homo[2]:.3f}")
print(f"LUMO: {lumo[1]} {lumo[0]:.4f} eV, metal {lumo[2]:.3f}")
print(f"HOMO-LUMO gap (eV): {lumo[0] - homo[0]:.4f}")
print(f"one carbon raised by {delta} eV, leakage (eV): {leakage(H_broken):.4f}")
print(f"E1g ligand pair turned 30 deg, mixing (eV): {partner_mixing:.4f}")
print("tests ok")
```

Printed output:

```
ring radius, height (angstrom): 1.2 1.7
beta, gamma (eV): -2.5 -0.2
metal s, p, d levels (eV): 4.0 6.0 -0.5
V_s sigma (eV): 1.0
V_p sigma, pi (eV): 1.0 -0.5
V_d sigma, pi (eV): 1.5 -1.0
group order, basis size: 20 19
free ring levels (eV): -5.0000 -1.5451 -1.5451 4.0451 4.0451
ligand characters E, C5, mirror, i: 10 0 2 0
ligand ranks: A1g:1 A2g:0 E1g:2 E2g:2 A1u:0 A2u:1 E1u:2 E2u:2
smallest kept singular value: 1.000000
largest dropped singular value: 2.7e-16
overlap of neighbouring projected AOs, E1g: 0.3090
rounded characters, largest false singular value: 8.79e-04
rounded characters, rank at 1e-10 and 0.5: 4 2
A1g partner 1, top ring: 0.3162 0.3162 0.3162 0.3162 0.3162
E1g partner 1, top ring: 0.4472 0.1382 -0.3618 -0.3618 0.1382
E1g partner 2, top ring: 0.0000 0.4253 0.2629 -0.2629 -0.4253
E2g partner 1, top ring: 0.4472 -0.3618 0.1382 0.1382 -0.3618
E2g partner 2, top ring: 0.0000 0.2629 -0.4253 0.4253 -0.2629
largest commutator element (eV): 6.7e-16
largest element between blocks (eV): 6.7e-16
block sizes: A1g/1:3 E1g/1:2 E1g/2:2 E2g/1:2 E2g/2:2 A2u/1:2 E1u/1:2 E1u/2:2 E2u/1:1 E2u/2:1
A1g ligand energy (eV): -5.4000
  s: h0, coupling (eV): -0.8170 -2.5835
  dz2: h0, coupling (eV): -0.1436 -0.4540
  A1g levels (eV): -6.0978 -0.4679 4.6657
E1g ligand energy (eV): -1.2215
  dxz: h0, coupling (eV): -1.1931 -2.6679
  E1g levels (eV): -3.5529 1.8314
E2g ligand energy (eV): 3.9215
  dx2-y2: h0, coupling (eV): -0.6246 -1.3967
  E2g levels (eV): -0.9043 4.3257
A2u ligand energy (eV): -4.6000
  pz: h0, coupling (eV): -0.5012 -1.5848
  A2u levels (eV): -4.8319 6.2319
E1u ligand energy (eV): -1.8687
  px: h0, coupling (eV): -0.7067 -1.5802
  E1u levels (eV): -2.1742 6.3055
E2u ligand energy (eV): 4.1687
  E2u levels (eV): 4.1687
HOMO, 18 electrons: A1g -0.4679 eV, metal 0.995
LUMO: E1g 1.8314 eV, metal 0.567
HOMO-LUMO gap (eV): 2.2994
one carbon raised by 0.3 eV, leakage (eV): 0.0600
E1g ligand pair turned 30 deg, mixing (eV): 1.3339
tests ok
```
